# A time-squared current does not identify three-dimensional deposit growth: a numerical check

```python
"""
Result under test: under interface control, instantaneous hemispheres and
progressive monolayer discs BOTH give an initial current proportional to t^2:
    hemispheres: i = 2 pi rho N v^3 t^2
    discs:       i = pi rho h A v^2 t^2
rho = deposited charge per volume, N = nuclei per area, v = growth speed,
h = layer height, A = nucleation rate per area, t = time.
With overlap, hemispheres give rho*v*2*x*D(x), x = v*t*sqrt(pi*N), D = Dawson
function; a single disc layer gives its early law times exp(-X),
X = pi*A*v^2*t^3/3. Lengths are in nm and times in s unless stated.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import dawsn

rng = np.random.default_rng(12345)
pi = np.pi

# Rough indium values and chosen kinetic parameters
electrons = 3
molar_mass = 115.0          # g/mol
density = 7.3               # g/cm3
h = 0.25                    # nm
v = 5.0                     # nm/s
N = 1.0e-6                  # nm^-2
temperature = 298.0         # K
overpotential = 0.10        # V
atom_volume = molar_mass / density / const.N_A * 1e21
rho = electrons * const.e / atom_volume       # C/nm3
to_micro = 1e20             # C/nm2 to uC/cm2, A/nm2 to uA/cm2
A = 2 * N * v / h           # matched early currents, equal speeds
q_layer = rho * h * to_micro


def hemisphere_current(t):
    x = v * t * np.sqrt(pi * N)
    return rho * v * 2 * x * dawsn(x) * to_micro


def disc_current(t):
    extended = pi * A * v**2 * t**3 / 3
    return pi * rho * h * A * v**2 * t**2 * np.exp(-extended) * to_micro


def scaled_thickness(x):
    return quad(lambda s: 2 * s * dawsn(s), 0, x)[0]


# Early currents from explicit volumes of separate islands
area = 1.0e7                # nm2
t_early = 3.0


def hemisphere_volume(t):
    return N * area * 2 * pi * (v * t)**3 / 3


def disc_volume(t):
    births = (np.arange(int(A * area * 5)) + 0.5) / (A * area)
    ages = np.clip(t - births, 0, None)
    return h * pi * v**2 * np.sum(ages**2)


def current_from_volume(volume, t, dt=1e-3):
    change = volume(t + dt) - volume(t - dt)
    return rho * change / (2 * dt * area) * to_micro


early_hemi = 2 * pi * rho * N * v**3 * t_early**2 * to_micro
early_disc = pi * rho * h * A * v**2 * t_early**2 * to_micro
direct_hemi = current_from_volume(hemisphere_volume, t_early)
direct_disc = current_from_volume(disc_volume, t_early)
assert abs(direct_hemi / early_hemi - 1) < 1e-4
assert abs(direct_disc / early_disc - 1) < 2e-3


# Exponents when sites activate at a finite rate; time in activation times
def activated_current(dimension, t):
    upper = min(t, 50.0)
    return quad(lambda u: np.exp(-u) * (t - u)**(dimension - 1), 0, upper)[0]


exponents = {}
for dimension in (2, 3):
    for label, t in (("progressive", 0.01), ("instantaneous", 200.0)):
        ratio = (activated_current(dimension, 1.01 * t)
                 / activated_current(dimension, t))
        slope = np.log(ratio) / np.log(1.01)
        exponents[dimension, label] = slope
        expected = dimension if label == "progressive" else dimension - 1
        assert abs(slope - expected) < 0.03

# Disc overlap: nuclei landing on covered ground are rejected
box_time = 0.02
box_rate = 2.0 * 3 / (pi * box_time**3)
attempts = rng.poisson(box_rate * box_time)
birth_times = np.sort(rng.random(attempts) * box_time)
sites = rng.random((attempts, 2))
accepted = np.empty((attempts, 3))
count = 0
for birth, site in zip(birth_times, sites):
    gap = accepted[:count, :2] - site
    gap -= np.round(gap)
    reach = birth - accepted[:count, 2]
    if not np.any(np.sum(gap**2, axis=1) < reach**2):
        accepted[count] = site[0], site[1], birth
        count += 1
probes = rng.random((20000, 2))
cover_time = np.full(len(probes), np.inf)
for px, py, birth in accepted[:count]:
    gap = probes - np.array([px, py])
    gap -= np.round(gap)
    cover_time = np.minimum(cover_time, birth + np.hypot(gap[:, 0], gap[:, 1]))
coverage_error = 0.0
for fraction in (0.5, 0.8, 1.0):
    extended = 2.0 * fraction**3
    simulated = np.mean(cover_time < fraction * box_time)
    coverage_error = max(coverage_error,
                         abs(simulated - (1 - np.exp(-extended))))
assert coverage_error < 0.04      # finite number of random islands

# Hemisphere overlap: upper envelope over random nuclei
nuclei = rng.random((40000, 2))
nearest = cKDTree(nuclei, boxsize=1.0).query(rng.random((200000, 2)))[0]
nearest *= np.sqrt(pi * len(nuclei))


def simulated_height(x):
    return np.mean(np.sqrt(np.clip(x**2 - nearest**2, 0, None)))


hemi_error = 0.0
for x in (0.4, 1.5, 3.0):
    dx = 0.1 * x
    rate = (simulated_height(x + dx) - simulated_height(x - dx)) / (2 * dx)
    hemi_error = max(hemi_error, abs(rate / (2 * x * dawsn(x)) - 1))
assert hemi_error < 0.04          # sampling and finite-difference error
assert abs(2 * 30 * dawsn(30.0) - 1) < 0.01

# Peaks of both transients
t_disc = (2 / (pi * A * v**2))**(1 / 3)
search = minimize_scalar(lambda t: -disc_current(t),
                         bounds=(0.1, 4 * t_disc), method="bounded")
assert abs(search.x / t_disc - 1) < 1e-4
disc_peak_charge = quad(disc_current, 0, t_disc)[0]
assert abs(disc_peak_charge / q_layer - (1 - np.exp(-2 / 3))) < 1e-7
peak_product = -search.fun * search.x / q_layer
assert abs(peak_product - 2 * np.exp(-2 / 3)) < 1e-4
search = minimize_scalar(lambda x: -2 * x * dawsn(x),
                         bounds=(0.5, 3), method="bounded")
x_peak, peak_ratio = search.x, -search.fun
t_hemi = x_peak / (v * np.sqrt(pi * N))


# Multilayer discs with the same nucleation rate and growth speed in every
# layer: the height at a point is the longest chain of stacked
# nucleation events in its backward growth cone. Scaled time tau has X = tau^3.
def cone_events(shape, duration):
    age = duration * rng.random(shape)**(1 / 3)
    radius = age * np.sqrt(rng.random(shape))
    angle = 2 * pi * rng.random(shape)
    return duration - age, radius * np.cos(angle), radius * np.sin(angle)


pair_t, pair_x, pair_y = cone_events((2, 400000), 1.0)
separation = np.hypot(pair_x[0] - pair_x[1], pair_y[0] - pair_y[1])
pair_probability = np.mean(separation < np.abs(pair_t[0] - pair_t[1]))
assert abs(pair_probability - 0.1) < 0.003

samples, duration = 12000, 4.0
event_count = rng.poisson(duration**3, samples)
most = event_count.max()
birth, ex, ey = cone_events((most, samples), duration)
birth[np.arange(most)[:, None] >= event_count] = 1e6
order = np.argsort(birth, axis=0)
birth = np.take_along_axis(birth, order, axis=0)
ex = np.take_along_axis(ex, order, axis=0)
ey = np.take_along_axis(ey, order, axis=0)
level = np.ones((most, samples), dtype=np.int16)
for j in range(1, most):
    distance2 = (ex[:j] - ex[j])**2 + (ey[:j] - ey[j])**2
    below = distance2 < (birth[j] - birth[:j])**2
    level[j] = 1 + np.max(level[:j] * below, axis=0)
arrival = birth + np.hypot(ex, ey)


def layers(tau):
    return np.mean(np.max(level * (arrival < tau), axis=0))


tau_grid = np.linspace(0.8, 2.0, 25)
tau_layer = np.interp(1.0, [layers(tau) for tau in tau_grid], tau_grid)
layer_rate = (layers(tau_layer + 0.1) - layers(tau_layer - 0.1)) / 0.2
multilayer_ratio = layer_rate / (3 * tau_layer**2)
height2, height3, height4 = layers(2.0), layers(3.0), layers(4.0)
rate_first, rate_second = height3 - height2, height4 - height3
assert abs(rate_second / rate_first - 1) < 0.15
rate_scale = (pi * A * v**2 / 3)**(1 / 3)
multilayer_plateau = rate_second * rate_scale * q_layer


# Fraction of the t^2 law left when one monolayer charge has passed, for point
# nuclei without curvature effects, which would not be small at dense_N
def hemisphere_fraction(nuclei_density):
    target = h * np.sqrt(pi * nuclei_density)
    x = brentq(lambda s: scaled_thickness(s) - target, 1e-5, 5)
    return x, dawsn(x) / x


x_layer, hemi_ratio = hemisphere_fraction(N)
dense_N = 1.0e-2
dense_ratio = hemisphere_fraction(dense_N)[1]
t_layer = x_layer / (v * np.sqrt(pi * N))
assert hemi_ratio > 0.95 and multilayer_ratio < 0.5
small_loss = (2 / 3) * (1.5 * h * np.sqrt(pi * N))**(2 / 3)
assert abs((1 - hemi_ratio) / small_loss - 1) < 0.05

# Neglected curvature: surface energy lowers the local overpotential. Here the
# shift is assumed to enter both the deposition and the dissolution rate. Theory
# fixes only their ratio: with the shift in dissolution alone, the hemisphere
# current at t_early would lie above the ideal one, not below it.
# Discs are assumed to pay only for their edge, not for covering the electrode.
surface_energy = 0.6e-18          # J/nm2, rough
transfer = 0.5
thermal_voltage = const.k * temperature / const.e


def curved_growth(dimension, energy):
    kappa = (dimension - 1) * energy * atom_volume / (electrons * const.e)
    start = max(2 * kappa / overpotential, 1e-6)

    def net_rate(voltage):
        return (np.exp(transfer * voltage / thermal_voltage)
                - np.exp(-(electrons - transfer) * voltage / thermal_voltage))

    def speed_factor(r):
        return net_rate(overpotential - kappa / r) / net_rate(overpotential)

    path = solve_ivp(lambda t, r: v * speed_factor(r), (0, 1.1 * t_early),
                     [start], rtol=1e-9, atol=1e-10, dense_output=True)

    def relative_current(t):
        r = path.sol(t)[0]
        factor = speed_factor(r) if dimension == 3 else 1.0
        return r**2 * factor

    slope = np.log(relative_current(1.01 * t_early)
                   / relative_current(0.99 * t_early)) / np.log(1.01 / 0.99)
    return (kappa / overpotential, slope,
            relative_current(t_early) / (v * t_early)**2)


for dimension in (2, 3):
    assert abs(curved_growth(dimension, 0.0)[1] - 2) < 1e-4
critical3, slope3, fraction3 = curved_growth(3, surface_energy)
critical2, slope2, fraction2 = curved_growth(2, surface_energy)

# Other neglected effects, using rough bath values
plateau = rho * v * to_micro
ion_diffusion = 5e-6              # cm2/s
ion_concentration = 0.5           # mol/L
diffusion_layer = 50.0            # um
layer_cm = diffusion_layer * 1e-4
faraday = const.e * const.N_A
peak_flux = peak_ratio * plateau * 1e-6 / (electrons * faraday)
depletion = peak_flux * layer_cm / (ion_diffusion * ion_concentration * 1e-3)
reverse = np.exp(-electrons * overpotential / thermal_voltage)
capacitance = 20.0                # uF/cm2
double_layer = capacitance * overpotential
resistance = 1.0                  # ohm cm2
ohmic_drop = peak_ratio * plateau * 1e-3 * resistance
oxygen_diffusion, oxygen_concentration = 2e-5, 2.5e-7   # cm2/s, mol/cm3
oxygen_current = (4 * faraday * oxygen_diffusion * oxygen_concentration
                  / layer_cm * 1e6)
oxygen_allowed = 0.01 * early_hemi / oxygen_current


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Indium molar mass, rough", molar_mass, "g/mol")
show("Indium density, rough", density, "g/cm3")
show("Electrons per atom", electrons)
show("Atomic volume", atom_volume, "nm3")
show("Layer height, rough", h, "nm")
show("Growth speed, both models", v, "nm/s")
show("Hemisphere density", N * 1e14, "cm^-2")
show("Matched disc nucleation rate", A * 1e14, "cm^-2 s^-1")
show("Monolayer charge", q_layer, "uC/cm2")
show("Early time", t_early, "s")
show("Early hemisphere current, t^2 law", early_hemi, "uA/cm2")
show("Early disc current, t^2 law", early_disc, "uA/cm2")
show("Hemisphere current from volumes", direct_hemi, "uA/cm2")
show("Disc current from volumes", direct_disc, "uA/cm2")
show("Early hemisphere current with overlap",
     hemisphere_current(t_early), "uA/cm2")
show("Early disc current with overlap", disc_current(t_early), "uA/cm2")
for (dimension, label), slope in exponents.items():
    show(f"Exponent, {dimension}D {label}", slope)
show("Largest disc coverage error", coverage_error, digits=2)
show("Largest relative hemisphere rate error", hemi_error, digits=2)
show("Single-layer disc peak time", t_disc, "s")
show("Single-layer disc peak current", disc_current(t_disc), "uA/cm2")
show("Hemisphere current at disc peak time",
     hemisphere_current(t_disc), "uA/cm2")
show("Disc charge at peak / monolayer", disc_peak_charge / q_layer)
show("Disc peak current*time / monolayer charge", peak_product)
show("Hemisphere peak time", t_hemi, "s")
show("Hemisphere peak x", x_peak)
show("Hemisphere peak / plateau current", peak_ratio)
show("Hemisphere plateau current", plateau / 1000, "mA/cm2")
show("Stacked-pair probability", pair_probability, digits=3)
show("Multilayer disc plateau estimate", multilayer_plateau, "uA/cm2", 3)
show("Multilayer late rate ratio", rate_second / rate_first, digits=3)
show("Hemisphere time at one monolayer charge", t_layer, "s")
show("Multilayer disc time at that charge", tau_layer / rate_scale, "s", 3)
show("Hemisphere current / t^2 law at that charge", hemi_ratio)
show("Multilayer disc current / t^2 law there", multilayer_ratio, digits=2)
show("Dense hemisphere density", dense_N * 1e14, "cm^-2")
show("Dense hemisphere current / t^2 law there", dense_ratio)
show("Surface energy, rough", surface_energy * 1e18, "J/m2")
show("Overpotential, chosen", overpotential, "V")
show("Temperature; transfer coefficient 0.5", temperature, "K")
print(f"Critical radius, hemisphere; disc with edge cost only: {critical3:.2f}; {critical2:.2f} nm")
print(f"Curved exponent, hemisphere; disc: {slope3:.2f}; {slope2:.2f}")
print(f"Curved/ideal current, hemi; disc: {fraction3:.2f}; {fraction2:.2f}")
print(f"In(III) concentration, rough: {ion_concentration:.1f} mol/L")
print(f"In(III) diffusion coefficient, rough: {ion_diffusion:.1e} cm2/s")
show("Diffusion layer, rough", diffusion_layer, "um")
show("Depletion fraction at hemisphere peak", depletion, digits=2)
show("Reverse/forward reaction rate", reverse, digits=2)
show("Double-layer charge, 20 uF/cm2", double_layer, "uC/cm2", 2)
show("Peak ohmic drop, 1 ohm cm2", ohmic_drop, "mV", 2)
show("Air-saturated oxygen current, rough", oxygen_current, "uA/cm2", 2)
show("Oxygen fraction for 1% early error", oxygen_allowed, digits=2)
print("OK")
```

Output:

```
Indium molar mass, rough: 115 g/mol
Indium density, rough: 7.3 g/cm3
Electrons per atom: 3
Atomic volume: 0.02616 nm3
Layer height, rough: 0.25 nm
Growth speed, both models: 5 nm/s
Hemisphere density: 1e+08 cm^-2
Matched disc nucleation rate: 4e+09 cm^-2 s^-1
Monolayer charge: 459.4 uC/cm2
Early time: 3 s
Early hemisphere current, t^2 law: 12.99 uA/cm2
Early disc current, t^2 law: 12.99 uA/cm2
Hemisphere current from volumes: 12.99 uA/cm2
Disc current from volumes: 12.99 uA/cm2
Early hemisphere current with overlap: 12.98 uA/cm2
Early disc current with overlap: 12.63 uA/cm2
Exponent, 2D progressive: 1.997
Exponent, 2D instantaneous: 1.005
Exponent, 3D progressive: 2.997
Exponent, 3D instantaneous: 2.01
Largest disc coverage error: 0.0094
Largest relative hemisphere rate error: 0.0043
Single-layer disc peak time: 8.603 s
Single-layer disc peak current: 54.83 uA/cm2
Hemisphere current at disc peak time: 106.4 uA/cm2
Disc charge at peak / monolayer: 0.4866
Disc peak current*time / monolayer charge: 1.027
Hemisphere peak time: 169.5 s
Hemisphere peak x: 1.502
Hemisphere peak / plateau current: 1.285
Hemisphere plateau current: 9.187 mA/cm2
Stacked-pair probability: 0.1
Multilayer disc plateau estimate: 62.6 uA/cm2
Multilayer late rate ratio: 1.03
Hemisphere time at one monolayer charge: 9.857 s
Multilayer disc time at that charge: 12.3 s
Hemisphere current / t^2 law at that charge: 0.9949
Multilayer disc current / t^2 law there: 0.25
Dense hemisphere density: 1e+12 cm^-2
Dense hemisphere current / t^2 law there: 0.893
Surface energy, rough: 0.6 J/m2
Overpotential, chosen: 0.1 V
Temperature; transfer coefficient 0.5: 298 K
Critical radius, hemisphere; disc with edge cost only: 0.65; 0.33 nm
Curved exponent, hemisphere; disc: 2.24; 2.14
Curved/ideal current, hemi; disc: 0.65; 0.80
In(III) concentration, rough: 0.5 mol/L
In(III) diffusion coefficient, rough: 5.0e-06 cm2/s
Diffusion layer, rough: 50 um
Depletion fraction at hemisphere peak: 0.082
Reverse/forward reaction rate: 8.4e-06
Double-layer charge, 20 uF/cm2: 2 uC/cm2
Peak ohmic drop, 1 ohm cm2: 12 mV
Air-saturated oxygen current, rough: 3.9e+02 uA/cm2
Oxygen fraction for 1% early error: 0.00034
OK
```
